# Three-quarter power law for the frequency at an image-rounded barrier top: a program that tests the result

```python
"""Inverted-oscillator frequency at the top of an image-rounded barrier.

Result under test:
    omega = 2 sqrt(2) (pi eps q)^(1/4) F^(3/4) m^(-1/2)
for the electron energy V(x) = -q F x - q^2/(16 pi eps x), where
    x   distance from the metal        F  uniform field magnitude
    eps semiconductor permittivity     m  effective mass normal to the metal
    q   elementary charge
V is measured from the unrounded barrier top.
Working units: nm, fs, eV, V/nm (0.1 V/nm = 1 MV/cm), masses in m0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq

Q = const.e
HBAR = const.hbar / Q * 1e15              # eV fs
M0 = const.m_e * 1e12 / Q                 # eV fs^2 / nm^2
KB = const.k / Q                          # eV / K

# Rough typical parameters: silicide on n-type (100) silicon
eps_r = 11.7
mass_t, mass_l = 0.19, 0.92
field_MV = 0.1
temperature = 300.0
barrier = 0.65                            # eV, unrounded
donors_cm3 = 3e16
breakdown_MV = 0.4
lattice_nm = 0.543
response_eV = 4.0                         # electronic response of silicon

eps = eps_r * const.epsilon_0
coulomb = Q / (4 * np.pi * eps) * 1e9     # q^2/(4 pi eps), eV nm
image = coulomb / 4                       # q^2/(16 pi eps), eV nm
field = 0.1 * field_MV                    # V/nm


def potential(x, f):
    return -f * x - image / x


def omega_formula(f, mass):
    """Closed result evaluated in SI, returned in 1/fs."""
    f_si = f * 1e9
    return (2 * np.sqrt(2) * (np.pi * eps * Q) ** 0.25 * f_si ** 0.75
            / np.sqrt(mass * const.m_e) * 1e-15)


def top_position(f):
    return brentq(lambda x: f - image / x**2, 1e-3, 1e3, xtol=1e-14)


def growth_rate(f, mass):
    """Rate from Newton's equation: displacement grows tenfold as cosh."""
    x0 = top_position(f)
    start = 1e-5 * x0

    def motion(t, y):
        return [y[1], (f - image / (x0 + y[0])**2) / (mass * M0)]

    def tenfold(t, y):
        return y[0] - 10 * start
    tenfold.terminal = True
    run = solve_ivp(motion, (0, 1e4), [start, 0.0], events=tenfold,
                    method="DOP853", rtol=1e-9, atol=1e-14)
    return np.arccosh(10.0) / run.t_events[0][0]


def transmission(energy, edges, v_mid, two_m_over_hbar2):
    """Flux transmission through constant slices between flat leads."""
    energy = np.asarray(energy, dtype=float)

    def wave_number(v):
        return np.sqrt(two_m_over_hbar2 * (energy - v) + 0j)
    k_right = wave_number(v_mid[-1])
    k_left = wave_number(v_mid[0])
    psi = np.ones_like(k_right)
    slope = 1j * k_right
    for width, v in zip(np.diff(edges)[::-1], v_mid[::-1]):
        k = wave_number(v)
        c, s = np.cos(k * width), np.sin(k * width)
        psi, slope = c * psi - s / k * slope, k * s * psi + c * slope
    incoming = 0.5 * (psi + slope / (1j * k_left))
    return k_right.real / k_left.real / np.abs(incoming)**2


def image_barrier_transmission(energy, mass, floor, far, slices=4000):
    """Metal is a flat floor at depth 'floor' below the unrounded top."""
    edges = np.geomspace(image / floor, far, slices + 1)
    middle = 0.5 * (edges[1:] + edges[:-1])
    return transmission(energy, edges, potential(middle, field),
                        2 * mass * M0 / HBAR**2)


def parabolic_factor(hw, temp):
    z = hw / (2 * KB * temp)
    assert z < np.pi
    return z / np.sin(z)


# Image energy from the force exerted by the induced surface charge
def induced_force(x):
    # radius measured in units of x
    integral = quad(lambda r: r / (1 + r * r)**3, 0, np.inf)[0]
    return coulomb * integral / x**2


work = quad(induced_force, 1.7, np.inf)[0]
assert abs(work / (image / 1.7) - 1) < 1e-7

# Position, lowering and exact shape of the top
x_top = top_position(field)
x_formula = np.sqrt(Q / (16 * np.pi * eps * field * 1e9)) * 1e9
assert abs(x_top / x_formula - 1) < 1e-10
lowering = -potential(x_top, field)
lowering_formula = np.sqrt(Q * field * 1e9 / (4 * np.pi * eps))
assert abs(lowering / lowering_formula - 1) < 1e-10
for s in (-0.5, -0.1, 0.2, 1.5):
    direct = potential(x_top * (1 + s), field) + lowering
    assert abs(direct + field * x_top * s * s / (1 + s)) < 1e-12
step = 1e-3 * x_top
curvature = (potential(x_top + step, field) - 2 * potential(x_top, field)
             + potential(x_top - step, field)) / step**2
assert abs(curvature / (-2 * field / x_top) - 1) < 1e-5

# Frequency and both exponents from the motion in the full potential
fields_MV = np.array([0.02, 0.05, 0.1, 0.2])
rates_f = np.array([growth_rate(0.1 * f, mass_t) for f in fields_MV])
for f, rate in zip(fields_MV, rates_f):
    assert abs(rate / omega_formula(0.1 * f, mass_t) - 1) < 3e-4
masses = np.array([0.1, 0.19, 0.4, 0.92])
rates_m = np.array([growth_rate(field, m) for m in masses])
slope_f = np.polyfit(np.log(fields_MV), np.log(rates_f), 1)[0]
slope_m = np.polyfit(np.log(masses), np.log(rates_m), 1)[0]
assert abs(slope_f - 0.75) < 1e-4
assert abs(slope_m + 0.5) < 1e-4

hw_t = HBAR * omega_formula(field, mass_t)
hw_l = HBAR * omega_formula(field, mass_l)

# Ratio of lowering to quantum energy
ratio_t, ratio_l = lowering / hw_t, lowering / hw_l
ratio_formula = (Q**1.25 * np.sqrt(mass_t * const.m_e)
                 / (4 * np.sqrt(2) * const.hbar * (np.pi * eps)**0.75
                    * (field * 1e9)**0.25))
assert abs(ratio_t / ratio_formula - 1) < 1e-9

# Parabolic transmission against the wave equation (hbar = m = omega = 1)
edges = np.linspace(-8, 8, 4001)
middle = 0.5 * (edges[1:] + edges[:-1])
trial = np.array([-0.3, 0.0, 0.3])
expected = 1 / (1 + np.exp(-2 * np.pi * trial))
numeric = transmission(trial, edges, -0.5 * middle**2, 2.0)
# tolerance covers reflection where the parabola joins the flat leads
assert np.max(np.abs(numeric - expected)) < 0.015

# Close to the top in energy, the image barrier approaches the parabolic
# law when lowering >> hbar omega
heavy = mass_t * (30 / ratio_t)**2
hw_heavy = HBAR * omega_formula(field, heavy)
numeric = image_barrier_transmission(-lowering + trial * hw_heavy,
                                     heavy, 0.15, 8.0)
# tolerance covers reflection at the corner of the metal floor
assert np.max(np.abs(numeric - expected)) < 0.04

# Boltzmann average of the parabolic transmission
kt = KB * temperature
average = quad(lambda e: np.exp(-e / kt)
               / (1 + np.exp(-2 * np.pi * e / hw_t)) / kt,
               -0.8, 0.8, points=[0.0], limit=200)[0]
assert abs(average / parabolic_factor(hw_t, temperature) - 1) < 1e-6

# Wave calculation for the example; energies relative to the rounded top
relative = np.linspace(-0.4, 0.6, 801)


def wave_factor(trans, temp):
    weight = np.exp(-relative / (KB * temp)) / (KB * temp)
    return simpson(trans * weight, x=relative)


waves = {}
for mass in (mass_t, mass_l):
    for floor in (1.0, 5.0):
        waves[mass, floor] = image_barrier_transmission(
            relative - lowering, mass, floor, 60.0)
        assert np.all(waves[mass, floor] < 1 + 1e-6)
coarse = image_barrier_transmission(relative - lowering, mass_t, 5.0,
                                    60.0, slices=2000)
fine_value = wave_factor(waves[mass_t, 5.0], temperature)
assert abs(wave_factor(coarse, temperature) / fine_value - 1) < 0.01

# Depletion charge: field falls linearly away from the metal
gradient = Q * donors_cm3 * 1e6 / eps * 1e-18      # V/nm^2
x_dep = brentq(lambda x: field - gradient * x - image / x**2,
               0.5 * x_top, 2 * x_top)
omega_dep = np.sqrt((2 * image / x_dep**3 - gradient) / (mass_t * M0))
change_dep = omega_dep / omega_formula(field, mass_t) - 1
width = field / gradient
bending = 0.5 * field * width

# Bare field of one donor, half the mean donor spacing from the electron.
# The donor's image in the metal is left out; for a donor directly ahead
# of the electron it would add to this field.
spacing = (donors_cm3 * 1e-21)**(-1 / 3)
donor_field = coulomb / (0.5 * spacing)**2
change_donor = omega_formula(field + donor_field, mass_t) \
    / omega_formula(field, mass_t) - 1

print(f"relative permittivity (rough): {eps_r}")
print(f"normal masses (rough): {mass_t}, {mass_l} m0")
print(f"field: {field_MV} MV/cm; temperature: {temperature:.0f} K")
print(f"unrounded barrier (rough): {barrier} eV")
print(f"image constant q^2/(16 pi eps): {image:.5f} eV nm")
print(f"distance of top x_m: {x_top:.3f} nm")
print(f"barrier lowering: {lowering*1e3:.2f} meV")
print(f"curvature at top: {curvature:.5f} eV/nm^2")
print(f"omega, mass {mass_t}: {omega_formula(field, mass_t)*1e15:.4e} 1/s")
print(f"omega, mass {mass_l}: {omega_formula(field, mass_l)*1e15:.4e} 1/s")
print(f"hbar omega, mass {mass_t}: {hw_t*1e3:.2f} meV")
print(f"hbar omega, mass {mass_l}: {hw_l*1e3:.2f} meV")
print(f"field exponent from motion: {slope_f:.5f}")
print(f"mass exponent from motion: {slope_m:.5f}")
print("mass 0.19: uniform field MV/cm, x_m nm, lowering meV, hbar omega meV")
for f, rate in zip(fields_MV, rates_f):
    xt = top_position(0.1 * f)
    print(f"  {f:.2f}  {xt:.3f}  {-potential(xt, 0.1*f)*1e3:.2f}"
          f"  {HBAR*rate*1e3:.2f}")
print(f"lowering/(hbar omega), mass {mass_t}: {ratio_t:.3f}")
print(f"lowering/(hbar omega), mass {mass_l}: {ratio_l:.3f}")
print(f"uniform field where ratio is 1, mass {mass_t}: "
      f"{field_MV*ratio_t**4*1e3:.2f} kV/cm")
print(f"uniform field where ratio is 1, mass {mass_l}: "
      f"{field_MV*ratio_l**4*1e3:.2f} kV/cm")
for mass, hw in ((mass_t, hw_t), (mass_l, hw_l)):
    length = np.sqrt(HBAR**2 / (mass * M0 * hw))
    print(f"oscillator length, mass {mass}: {length:.3f} nm")
print("emission factor relative to classical flow over rounded top:")
print("  mass m0, T K, parabola, wave floor 1 eV, wave floor 5 eV")
for mass, hw in ((mass_t, hw_t), (mass_l, hw_l)):
    for temp in (300.0, 400.0):
        print(f"  {mass}  {temp:.0f}  {parabolic_factor(hw, temp):.3f}"
              f"  {wave_factor(waves[mass, 1.0], temp):.3f}"
              f"  {wave_factor(waves[mass, 5.0], temp):.3f}")
for mass in (mass_t, mass_l):
    at_top = [np.interp(0.0, relative, waves[mass, d]) for d in (1.0, 5.0)]
    print(f"wave transmission at top, mass {mass}, floors 1 and 5 eV: "
          f"{at_top[0]:.3f}, {at_top[1]:.3f}")
print(f"donor density: {donors_cm3:.1e} cm^-3")
print(f"depletion width: {width:.1f} nm; band bending: {bending:.3f} eV")
print(f"omega change from depletion charge: {change_dep*100:.2f} %")
print(f"mean donor spacing: {spacing:.1f} nm")
print(f"single-donor field: {donor_field*10:.4f} MV/cm")
print(f"omega change if added to field, donor image left out: {change_donor*100:.2f} %")
print(f"omega ratio of the two valley types: {hw_t/hw_l:.3f}")
print(f"rounded top above metal Fermi level: {(barrier-lowering)/kt:.1f} kT")
print(f"field/breakdown field (rough {breakdown_MV} MV/cm): "
      f"{field_MV/breakdown_MV:.2f}")
print(f"x_m/lattice constant (rough {lattice_nm} nm): "
      f"{x_top/lattice_nm:.2f}")
print(f"hbar omega/electronic response (rough {response_eV:.0f} eV): "
      f"{hw_t/response_eV:.4f}")
print("verified")
```

Running it gives:

```
relative permittivity (rough): 11.7
normal masses (rough): 0.19, 0.92 m0
field: 0.1 MV/cm; temperature: 300 K
unrounded barrier (rough): 0.65 eV
image constant q^2/(16 pi eps): 0.03077 eV nm
distance of top x_m: 1.754 nm
barrier lowering: 35.08 meV
curvature at top: -0.01140 eV/nm^2
omega, mass 0.19: 1.0274e+14 1/s
omega, mass 0.92: 4.6688e+13 1/s
hbar omega, mass 0.19: 67.62 meV
hbar omega, mass 0.92: 30.73 meV
field exponent from motion: 0.75000
mass exponent from motion: -0.50000
mass 0.19: uniform field MV/cm, x_m nm, lowering meV, hbar omega meV
  0.02  3.922  15.69  20.22
  0.05  2.481  24.81  40.21
  0.10  1.754  35.08  67.62
  0.20  1.240  49.61  113.72
lowering/(hbar omega), mass 0.19: 0.519
lowering/(hbar omega), mass 0.92: 1.142
uniform field where ratio is 1, mass 0.19: 7.24 kV/cm
uniform field where ratio is 1, mass 0.92: 169.84 kV/cm
oscillator length, mass 0.19: 2.435 nm
oscillator length, mass 0.92: 1.642 nm
emission factor relative to classical flow over rounded top:
  mass m0, T K, parabola, wave floor 1 eV, wave floor 5 eV
  0.19  300  1.354  0.612  0.317
  0.19  400  1.180  0.588  0.317
  0.92  300  1.061  0.595  0.383
  0.92  400  1.034  0.627  0.412
wave transmission at top, mass 0.19, floors 1 and 5 eV: 0.205, 0.098
wave transmission at top, mass 0.92, floors 1 and 5 eV: 0.169, 0.092
donor density: 3.0e+16 cm^-3
depletion width: 215.5 nm; band bending: 1.078 eV
omega change from depletion charge: -0.82 %
mean donor spacing: 32.2 nm
single-donor field: 0.0048 MV/cm
omega change if added to field, donor image left out: 3.54 %
omega ratio of the two valley types: 2.200
rounded top above metal Fermi level: 23.8 kT
field/breakdown field (rough 0.4 MV/cm): 0.25
x_m/lattice constant (rough 0.543 nm): 3.23
hbar omega/electronic response (rough 4 eV): 0.0169
verified
```
